# Random Dopants in a Halo-Implanted Channel: Threshold Matching in Weak Inversion: a numerical check

```python
# Result under test: a halo / middle / halo transistor in weak inversion has
#   sigma^2 = sum_i w_i^2 A_i^2/(W L_i),  w_i = (r_i/n_i)/sum_j(r_j/n_j)
# r_i: fraction of the series resistance integral sum(L_i/Q_i)
# Q_i: local inversion charge per area, n_i: local slope factor
# A_i^2 = q^2 N_i depth_i/(3 Cox^2): random-dopant threshold coefficient
# Lx: middle length at which, for a given gate voltage, the middle has the
#   same weight as both halos together.
# All internal quantities are in SI units, potentials in volts.
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q, kB, hbar, m0 = sc.e, sc.k, sc.hbar, sc.m_e
eps, gap = 11.7 * sc.epsilon_0, 1.12
tox, t_inv = 2e-9, 1e-9
Cox = 3.9 * sc.epsilon_0 / tox
W, Lh, mobility, Vd, I_fix = 1e-6, 50e-9, 0.03, 0.05, 50e-12
Nh, Nm, T0 = 2e24, 5e23, 300.0
vT = kB * T0 / q
strong_halo = np.array([Nh, Nm, Nh])


def bulk(N, T=T0):
    v = kB * T / q
    ni = 1e16 * (T / T0)**1.5 * np.exp(-gap * q / (2 * kB) * (1 / T - 1 / T0))
    fermi = v * np.log(N / ni)
    return v, ni, fermi, -gap / 2 - fermi


def local(vg, N, T=T0):
    """Inversion charge, slope factor, A^2, depletion depth, band bending."""
    v, ni, fermi, vfb = bulk(N, T)
    gamma = np.sqrt(2 * q * eps * N) / Cox
    psi = (-gamma / 2 + np.sqrt(gamma**2 / 4 + vg - vfb))**2
    depth = np.sqrt(2 * eps * psi / (q * N))
    charge = q * t_inv * ni**2 / N * np.exp(psi / v)
    slope = 1 + eps / (depth * Cox)
    return charge, slope, q**2 * N * depth / (3 * Cox**2), depth, psi


def lengths(Lm):
    return np.array([Lh, Lm, Lh])


def current(vg, L, N, T=T0, shift=0.0):
    v = kB * T / q
    Q = local(vg - shift, N, T)[0]
    return mobility * W * v * (1 - np.exp(-Vd / v)) / np.sum(L / Q)


def gate(L, N, T=T0, shift=0.0):
    f = lambda vg: np.log(current(vg, L, N, T, shift) / I_fix)
    return brentq(f, -0.6, 0.9, xtol=1e-13)


def matching(L, N, T=T0):
    vg = gate(L, N, T)
    Q, n, A2, _, _ = local(vg, N, T)
    r = L / Q / np.sum(L / Q)
    w = r / n / np.sum(r / n)
    sigma = np.sqrt(np.sum(w**2 * A2 / (W * L)))
    crossover = 2 * Lh * Q[1] / Q[0] * n[1] / n[0]
    return vg, r, w, sigma, crossover


# Test: drift-diffusion by finite differences against the series sum.
M = 20000
x = np.linspace(0, 1, M + 1)
edge = 5e-4
bump = 1 - 0.5 * (np.tanh((x - 0.2) / edge) - np.tanh((x - 0.8) / edge))
f = -4 * bump
d = np.diff(f)
series_error = 0.0
for bias in (0.5, 20.0):
    left, right = np.exp(f[0]), np.exp(f[-1] - bias)
    band = np.zeros((3, M - 1))
    band[0, 1:] = 1 - d[1:-1] / 2
    band[1] = -(1 + d[1:] / 2) - (1 - d[:-1] / 2)
    band[2, :-1] = 1 + d[1:-1] / 2
    rhs = np.zeros(M - 1)
    rhs[0] -= (1 + d[0] / 2) * left
    rhs[-1] -= (1 - d[-1] / 2) * right
    dens = np.r_[left, solve_banded((1, 1), band, rhs), right]
    flux = -(dens[1:] * (1 - d / 2) - dens[:-1] * (1 + d / 2)) * M
    series = (1 - np.exp(-bias)) / (0.4 * np.exp(4) + 0.6)
    series_error = max(series_error, abs(np.mean(flux) / series - 1))
assert series_error < 0.01


# Test: dopant response from full Poisson equation with mobile holes.
def poisson_factor(N, psi_s):
    depth = np.sqrt(2 * eps * psi_s / (q * N))
    K = 400
    h = 3 * depth / (K + 1)
    z = h * np.arange(1, K + 1)
    psi = psi_s * np.clip(1 - z / depth, 0, None)**2
    D2 = (np.diag(-2 * np.ones(K)) + np.diag(np.ones(K - 1), 1)
          + np.diag(np.ones(K - 1), -1)) / h**2
    edge_term = np.zeros(K)
    edge_term[0] = psi_s / h**2
    for _ in range(80):
        holes = np.exp(-psi / vT)
        F = D2 @ psi + edge_term - q * N / eps * (1 - holes)
        J = D2 - np.diag(q * N / (eps * vT) * holes)
        step = np.clip(np.linalg.solve(J, -F), -0.1, 0.1)
        psi = psi + step
        if np.max(abs(step)) < 1e-11:
            break
    assert np.max(abs(step)) < 1e-9
    unit = np.zeros(K)
    unit[0] = 1
    response = -np.linalg.solve(J.T, unit) / h**2
    integral = h * (np.sum(response**2) + 0.5)
    return integral / (depth / 3)


L1 = lengths(1e-6)
vg1, r1, w1, s1, Lx1 = matching(L1, strong_halo)
Q1, n1, A21, depth1, psi1 = local(vg1, strong_halo)
poisson_ratio = [poisson_factor(strong_halo[i], psi1[i]) for i in (0, 1)]
# Tolerance covers the hole tail, of order thermal voltage / band bending.
assert all(abs(p - 1) < 0.04 for p in poisson_ratio)

# Test: gate-voltage shift after moving one local threshold at a time.
weak_halo = np.array([7e23, Nm, 7e23])
for L, N in ((lengths(100e-6), strong_halo), (lengths(2e-6), weak_halo)):
    w = matching(L, N)[2]
    for j in range(3):
        move = np.zeros(3)
        move[j] = 1e-5
        moved = (gate(L, N, shift=move) - gate(L, N, shift=-move)) / 2e-5
        assert abs(moved - w[j]) < 1e-4


# Test: random dopants in depth layers, nonlinear solution of each device.
def monte_carlo(L, N, seed, devices=4000):
    rng = np.random.default_rng(seed)
    h, K = 0.5e-9, 140
    z = h * (np.arange(K) + 0.5)
    grid = gate(L, N) + np.linspace(-0.03, 0.03, 25)
    resistance = np.zeros((devices, len(grid)))
    for Li, Ni in zip(L, N):
        _, ni, _, vfb = bulk(Ni)
        sheet = rng.poisson(Ni * W * Li * h, (devices, K)) / (W * Li)
        psi = q / eps * np.cumsum(sheet * z, axis=1)
        volt = vfb + psi + q * np.cumsum(sheet, axis=1) / Cox
        for k in range(devices):
            bend = np.interp(grid, volt[k], psi[k])
            resistance[k] += Li / (q * t_inv * ni**2 / Ni * np.exp(bend / vT))
    target = mobility * W * vT * (1 - np.exp(-Vd / vT)) / I_fix
    y = -np.log(resistance)
    shifts = [np.interp(-np.log(target), row, grid) for row in y]
    return np.std(shifts)


mc_strong = monte_carlo(L1, strong_halo, 1)
L2 = lengths(2e-6)
_, r2, w2, s2, Lx2 = matching(L2, weak_halo)
mc_weak = monte_carlo(L2, weak_halo, 2)
A2weak = local(gate(L2, weak_halo), weak_halo)[2]
halo_only = np.sqrt(2 * w2[0]**2 * A2weak[0] / (W * Lh))
# Sampling error of each standard deviation is about one percent.
assert abs(mc_strong / s1 - 1) < 0.05
assert abs(mc_weak / s2 - 1) < 0.05
assert abs(mc_weak / halo_only - 1) > 0.10

# Closed form with a single crossover length, against fixed-current results.
base = lengths(0.1e-6)
vg0, r0, w0, s0, Lx = matching(base, strong_halo)
A20 = local(vg0, strong_halo)[2]
sigma_h = np.sqrt(A20[0] / (2 * W * Lh))
g = 2 * Lh / Lx * A20[1] / A20[0]
table = []
for Lm in (0.1e-6, 1e-6, 10e-6, 100e-6):
    vg, r, w, s, _ = matching(lengths(Lm), strong_halo)
    lam = Lm / Lx
    closed = sigma_h * np.sqrt(1 + g * lam) / (1 + lam)
    area = s0 * np.sqrt((2 * Lh + 0.1e-6) / (2 * Lh + Lm))
    # Tolerance covers the drift of Lx with gate voltage at fixed current.
    assert abs(closed / s - 1) < 0.06
    table.append((Lm, vg, r[1], w[1], s, closed, area))
ratio = s1 / s0
area_ratio = table[1][6] / s0
assert ratio > 0.9 and area_ratio < 0.5
q_scale = n1 * Cox * vT
assert Q1[1] / q_scale[1] < 0.1


# Neglected effect: lateral coupling, linear quasi-two-dimensional model,
# at the gate voltage found without coupling (current not restored).
def coupled(Lm, vg, scale=1.0):
    h = 1e-9
    kh, km = round(Lh / h), round(Lm / h)
    N = np.r_[np.full(kh, Nh), np.full(km, Nm), np.full(kh, Nh)]
    _, n, A2, depth, psi = local(vg, N)
    phi_local = psi - bulk(N)[2]
    face = scale * eps * (depth[1:] + depth[:-1]) / 2 / h**2
    ends = 2 * scale * eps * depth[[0, -1]] / h**2
    diag = n * Cox
    diag[:-1] += face
    diag[1:] += face
    diag[[0, -1]] += ends
    band = np.zeros((3, len(N)))
    band[0, 1:], band[1], band[2, :-1] = -face, diag, -face
    rhs = n * Cox * phi_local
    rhs[[0, -1]] += ends * gap / 2
    phi = solve_banded((1, 1), band, rhs)
    r = np.exp(-(phi - phi.min()) / vT)
    r /= r.sum()
    w = solve_banded((1, 1), band, r)
    w /= w.sum()
    lowering = phi.min() - phi_local.min()
    return np.sqrt(np.sum(w**2 * A2) / (W * h)), r[kh:kh + km].sum(), lowering


assert abs(coupled(1e-6, vg1, 1e-7)[0] / s1 - 1) < 0.01
c0, c1 = coupled(0.1e-6, vg1), coupled(1e-6, vg1)
lateral = np.sqrt(eps * depth1[0] / (n1[0] * Cox))
assert c1[0] / c0[0] > area_ratio

# Neglected effect: lowest triangular-well level, longitudinal mass.
# The resistance factor is halo relative to middle, at unchanged gate voltage.
field = q * strong_halo * depth1 / eps
E0 = ((hbar**2 / (2 * 0.916 * m0))**(1 / 3)
      * (9 * np.pi / 8 * q * field)**(2 / 3) / q)
k_conf = 2 / 3 * E0[0] * Cox / (eps * field[0])
quantum_sigma = 1 + n1[0] * k_conf / (1 - k_conf * (n1[0] - 1))
quantum_R = np.exp((E0[0] - E0[1]) / vT)

# Neglected effect: exponential spread among patches one depletion depth wide.
cols, rows = round(W / depth1[0]), round(Lh / depth1[0])
spread = np.sqrt(A21[0]) / depth1[0] / (n1[0] * vT)
logs = spread * np.random.default_rng(3).standard_normal((20000, cols, rows))
separate = np.log(np.sum(1 / np.sum(np.exp(logs), axis=2), axis=1))
mixed = -np.log(np.sum(1 / np.sum(np.exp(-logs), axis=1), axis=1))
linear = spread / np.sqrt(cols * rows)
patch = np.std(separate) / linear, np.std(mixed) / linear


# Neglected effect: gate bias beyond weak inversion, interpolated charge.
def high_bias(vg, Lm):
    def charge(v):
        Q, n = local(v, strong_halo)[:2]
        return n * Cox * vT * np.log1p(Q / (n * Cox * vT))
    L = lengths(Lm)
    gain = np.log(charge(vg + 1e-4) / charge(vg - 1e-4)) / 2e-4
    w = L / charge(vg) * gain
    w /= w.sum()
    psi = np.minimum(local(vg, strong_halo)[4], 2 * bulk(strong_halo)[2])
    depth = np.sqrt(2 * eps * psi / (q * strong_halo))
    A2 = q**2 * strong_halo * depth / (3 * Cox**2)
    return np.sqrt(np.sum(w**2 * A2 / (W * L)))


high = [high_bias(v, 1e-6) / high_bias(v, 0.1e-6) for v in (0.4, 1.0)]
hot0, hot1 = (matching(lengths(a), strong_halo, 398.0) for a in (1e-7, 1e-6))
Nv = 2 * (0.81 * m0 * kB * T0 / (2 * np.pi * hbar**2))**1.5
junction = np.sqrt(2 * q * Nh * (gap / 2 + bulk(Nh)[2] + Vd) / eps)
kane = (np.pi * np.sqrt(0.2 * m0) * (q * gap)**1.5
        / (2 * np.sqrt(2) * q * hbar))

print(f"Oxide {tox*1e9:.1f} nm; inversion layer {t_inv*1e9:.1f} nm")
print(f"Width {W*1e6:.1f} um; each halo {Lh*1e9:.0f} nm")
print(f"Doping halo {Nh/1e6:.1e}, middle {Nm/1e6:.1e} cm^-3")
print(f"T {T0:.0f} K; thermal voltage {vT*1e3:.2f} mV")
print(f"Mobility {mobility*1e4:.0f} cm2/Vs; drain bias {Vd*1e3:.0f} mV")
print(f"Fixed current {I_fix*1e12:.0f} pA; Cox {Cox*100:.3f} uF/cm2")
print("At middle length 1 um (halo, middle):")
print(f" gate voltage {vg1*1e3:.1f} mV")
print(f" band bending {psi1[0]:.3f}, {psi1[1]:.3f} V")
print(f" depletion depth {depth1[0]*1e9:.1f}, {depth1[1]*1e9:.1f} nm")
print(f" slope factor {n1[0]:.3f}, {n1[1]:.3f}")
print(f" inversion charge {Q1[0]*100:.3e}, {Q1[1]*100:.3e} uC/cm2")
print(f" A {np.sqrt(A21[0])*1e9:.3f}, {np.sqrt(A21[1])*1e9:.3f} mV um")
print(f" middle charge/(n Cox vT) {Q1[1]/q_scale[1]:.4f}")
print(f"Halo sigma (both halos, L_m=0.1 um bias) {sigma_h*1e3:.3f} mV")
print(f"Crossover length Lx {Lx*1e6:.1f} um; g {g:.2e}")
print("L_m um | Vg mV | r_m | w_m | sigma, closed, area law mV")
for Lm, vg, r, w, s, closed, area in table:
    print(f" {Lm*1e6:.1f} | {vg*1e3:.1f} | {r:.5f} | {w:.5f} | "
          f"{s*1e3:.3f}, {closed*1e3:.3f}, {area*1e3:.3f}")
print(f"Sigma ratio 1 um/0.1 um: {ratio:.4f}; area law {area_ratio:.4f}")
print(f"Series-current test, largest error {series_error*100:.2f} %")
print(f"Poisson/depletion factor {poisson_ratio[0]:.3f}, "
      f"{poisson_ratio[1]:.3f}")
print(f"Monte Carlo 1 um: {mc_strong*1e3:.3f} mV; formula {s1*1e3:.3f} mV")
print(f"Weak halo {weak_halo[0]/1e6:.1e} cm^-3, L_m {L2[1]*1e6:.1f} um:")
print(f" r_m {r2[1]:.3f}, w_m {w2[1]:.3f}, Lx {Lx2*1e6:.3f} um")
print(f" Monte Carlo {mc_weak*1e3:.3f}, formula {s2*1e3:.3f} mV")
print(f" halo term alone {halo_only*1e3:.3f} mV")
print(f"Lateral coupling length {lateral*1e9:.1f} nm")
print(f" barrier lowering {c1[2]*1e3:.1f} mV at L_m 1 um")
print(f" middle resistance share {c0[1]:.4f} to {c1[1]:.4f}")
print(f" sigma {c0[0]*1e3:.3f} to {c1[0]*1e3:.3f} mV; "
      f"ratio {c1[0]/c0[0]:.4f}")
print(f"Well level halo {E0[0]*1e3:.0f}, middle {E0[1]*1e3:.0f} meV")
print(f" relative halo resistance factor {quantum_R:.2f}, sigma {quantum_sigma:.2f}")
print(f"Patch log-resistance spread {spread:.2f}; {cols} x {rows} patches")
print(f" halo sigma/linear: separate {patch[0]:.2f}, mixed {patch[1]:.2f}")
print(f"At 398 K: Lx {hot0[4]*1e6:.2f} um, ratio {hot1[3]/hot0[3]:.4f}")
print(f"Sigma ratio at gate 0.4 V {high[0]:.3f}, at 1.0 V {high[1]:.3f}")
print(f"Halo doping/valence density of states {Nh/Nv:.3f}")
print(f"Junction field {junction/1e8:.2f} MV/cm; "
      f"tunnelling exponent {kane/junction:.1f}")
print("success")
```

Running it gives:

```
Oxide 2.0 nm; inversion layer 1.0 nm
Width 1.0 um; each halo 50 nm
Doping halo 2.0e+18, middle 5.0e+17 cm^-3
T 300 K; thermal voltage 25.85 mV
Mobility 300 cm2/Vs; drain bias 50 mV
Fixed current 50 pA; Cox 1.727 uF/cm2
At middle length 1 um (halo, middle):
 gate voltage 57.3 mV
 band bending 0.713, 0.857 V
 depletion depth 21.5, 47.1 nm
 slope factor 1.279, 1.127
 inversion charge 7.608e-07, 8.044e-04 uC/cm2
 A 1.110, 0.822 mV um
 middle charge/(n Cox vT) 0.0160
Halo sigma (both halos, L_m=0.1 um bias) 3.511 mV
Crossover length Lx 93.1 um; g 5.89e-04
L_m um | Vg mV | r_m | w_m | sigma, closed, area law mV
 0.1 | 57.1 | 0.00095 | 0.00107 | 3.507, 3.507, 3.507
 1.0 | 57.3 | 0.00937 | 0.01062 | 3.474, 3.473, 1.495
 10.0 | 60.0 | 0.08555 | 0.09597 | 3.176, 3.170, 0.493
 100.0 | 77.7 | 0.46542 | 0.49668 | 1.777, 1.693, 0.157
Sigma ratio 1 um/0.1 um: 0.9905; area law 0.4264
Series-current test, largest error 0.22 %
Poisson/depletion factor 0.988, 0.989
Monte Carlo 1 um: 3.508 mV; formula 3.474 mV
Weak halo 7.0e+17 cm^-3, L_m 2.0 um:
 r_m 0.845, w_m 0.848, Lx 0.359 um
 Monte Carlo 0.645, formula 0.632 mV
 halo term alone 0.413 mV
Lateral coupling length 10.0 nm
 barrier lowering 31.3 mV at L_m 1 um
 middle resistance share 0.0247 to 0.0851
 sigma 3.404 to 3.156 mV; ratio 0.9271
Well level halo 132, middle 88 meV
 relative halo resistance factor 5.39, sigma 1.30
Patch log-resistance spread 1.56; 47 x 2 patches
 halo sigma/linear: separate 1.45, mixed 1.59
At 398 K: Lx 8.56 um, ratio 0.9086
Sigma ratio at gate 0.4 V 0.914, at 1.0 V 0.351
Halo doping/valence density of states 0.109
Junction field 0.83 MV/cm; tunnelling exponent 25.8
success
```
